# Species content and superfine splitting of rotational clusters

Quartic centrifugal distortion splits the $2J+1$ rotational states of a tetrahedral spherical top. At large $J$, the levels for which tunnelling between equivalent directions of $\mathbf J$ is weak gather into clusters of six or eight states. The splitting inside a cluster is called superfine. Symmetry fixes the species in a cluster. With tunnelling kept between nearest neighbours alone, it also fixes the ratios of their shifts, and a tunnelling integral fixes the scale.

## 1. Premises and Hamiltonian

- **P1.** The molecule is a tetrahedral XY₄ rotor in a totally symmetric vibrational state, with integer $J$ and no external field. Nuclear spin and the degeneracy of the space-fixed projection are left out of all state counts.
- **P2.** The effective Hamiltonian is a polynomial of degree at most four in the body-fixed components $J_x,J_y,J_z$, measured in units of $\hbar$. It is invariant under time reversal and the molecular symmetry operations.
- **P3.** $J\gg1$, and the motion is treated at leading WKB order with linear connection formulas at turning points. The barrier action $\Theta$ of Section 5 satisfies $e^{-\Theta}\ll1$.
- **P4.** A cluster is spanned by orthonormal local states, one for each equivalent direction of $\mathbf J$, which the symmetry operations carry into each other. Coupling to other clusters is omitted.
- **P5.** Tunnelling is kept between nearest-neighbour directions and omitted between all others.

Take $x,y,z$ along the three $S_4$ axes. Since $\mathbf J$ is an axial vector, an improper operation acts on it as that operation times the inversion. The 24 operations of $T_d$ therefore act as the 24 rotations of a cube, the group $O$, with $S_4$ becoming $C_4$ and $\sigma_d$ becoming $C_2'$. The species are defined by this character table:

| Species | $1$ | $8C_3$ | $3C_2$ | $6C_4$ | $6C_2'$ |
|---|---|---|---|---|---|
| A₁ | 1 | 1 | 1 | 1 | 1 |
| A₂ | 1 | 1 | 1 | −1 | −1 |
| E | 2 | −1 | 2 | 0 | 0 |
| F₁ | 3 | 0 | −1 | 1 | −1 |
| F₂ | 3 | 0 | −1 | −1 | 1 |

Body-fixed components obey commutation rules of reversed sign. We change the sign of all three, which restores the ordinary rules and leaves an even polynomial unchanged.

> **Predict before reading on.** How many independent terms allowed by P2 can split the states of one $J$?

One. Time reversal removes odd degrees, and the three $C_2$ rotations then require an even power of each component. Symmetry under permutation of the axes leaves $\sum J_i^2$, $\sum J_i^4$ and $\sum_{i<j}J_i^2J_j^2$. The last follows from the square of the first and from the second, and reordering operators adds invariants of lower degree. With $X=J(J+1)$,

$$H=BX-DX^2+t\left[J_x^4+J_y^4+J_z^4-\tfrac15X(3X-1)\right].\tag{1}$$

Here $B$ is the rotational constant, and $D$ and $t$ are the scalar and tensor distortion constants. The mean of $J_z^4$ over the $2J+1$ states is $X(3X-1)/15$, so the bracket is traceless. Energies $W$ are measured from $BX-DX^2$.

## 2. Local states

Under P3, replace $\mathbf J$ by $L\mathbf u$, with $L=J+\tfrac12$ and $\mathbf u$ a unit vector. To leading order,

$$W=tL^4\left(\varepsilon-\tfrac35\right),\qquad \varepsilon=u_x^4+u_y^4+u_z^4.\tag{2}$$

Energy and $L$ are conserved, so $\mathbf u$ moves along a contour of $\varepsilon$ on the unit sphere.

> **Predict.** How many separate contours share one energy?

At a stationary point, a Lagrange multiplier $\lambda$ gives $4u_i^3=\lambda u_i$, so all nonzero components have equal magnitude. There are three cases:

- One nonzero component gives 6 fourfold directions, the maxima $\varepsilon=1$.
- Two give 12 twofold directions with $\varepsilon=\tfrac12$. These are saddles: from $(1,1,0)/\sqrt2$, $\varepsilon$ rises toward $x$ and falls toward $z$.
- Three give 8 threefold directions, the minima $\varepsilon=\tfrac13$.

For $\tfrac12<\varepsilon<1$ there are thus six congruent loops, and for $\tfrac13<\varepsilon<\tfrac12$ there are eight. Each surrounds an axis of order $n=4$ or $n=3$, and their number is $24/n$.

Choose any polar axis, with azimuth $\phi$ and with $p$ the component of $\mathbf u$ along it. Then $\phi$ and $\hbar Lp$ are canonically conjugate, and $dp\,d\phi$ is the element of solid angle. The Bohr–Sommerfeld rule for a loop enclosing the solid angle $\mathcal A$ reads

$$L\,\mathcal A(\varepsilon)=2\pi\left(v+\tfrac12\right),\qquad v=0,1,2,\dots\tag{3}$$

Put the polar axis through the centre of the loop. Then $\mathcal A=\oint(1-p)\,d\phi$, and (3) becomes

$$L\oint p\,d\phi=2\pi L-2\pi\left(v+\tfrac12\right)=2\pi K,\qquad K=J-v.$$

The label $K$ is the projection of $\mathbf J$ on the local axis, averaged over azimuth. The loop consists of $n$ congruent arcs, so the WKB phase $L\int p\,d\phi$ grows by $2\pi K/n$ along each. The rotation $r$ through $2\pi/n$ about this axis sends $\psi(\phi)$ to $\psi(\phi-2\pi/n)$. The local state $|0\rangle$ therefore obeys

$$r|0\rangle=e^{-2\pi iK/n}|0\rangle.\tag{4}$$

Its symmetry depends on $K$ modulo $n$.

## 3. Species content

By P4, the rotated copies of $|0\rangle$ span a space of dimension $24/n$. It carries the representation of $O$ induced from the one-dimensional representation (4) of the local group $C_n$.

> **Predict.** What must a species $\Gamma$ contain if it is to appear in this space?

It must contain a vector with the eigenvalue (4). A linear map from the cluster space into $\Gamma$ that commutes with all rotations is fixed by the image of $|0\rangle$, and this image can be any vector of $\Gamma$ with that eigenvalue of $r$. The multiplicity $N_\Gamma$ thus equals the number of independent such vectors, which is the Frobenius reciprocity theorem. The projector onto them is

$$P_K=\frac1n\sum_{m=0}^{n-1}e^{2\pi iKm/n}\,r^m,\tag{5}$$

and $N_\Gamma$ is its trace in $\Gamma$. For $n=4$, the rotations $r$ and $r^3$ belong to the class $C_4$ and $r^2$ to $C_2$. For $n=3$, both $r$ and $r^2$ belong to $C_3$. In terms of the characters $\chi$,

$$N_\Gamma=\tfrac14\left[\chi(1)+2\cos\frac{\pi K}{2}\,\chi(C_4)+(-1)^K\chi(C_2)\right]\quad(n=4),\tag{6}$$

$$N_\Gamma=\tfrac13\left[\chi(1)+2\cos\frac{2\pi K}{3}\,\chi(C_3)\right]\quad(n=3).\tag{7}$$

> **Predict.** Does a fourfold cluster with $K\equiv0$ contain F₁, F₂ or both?

Equation (6) gives $(3+2-1)/4=1$ for F₁ and $(3-2-1)/4=0$ for F₂. The other entries follow in the same way:

| Axis order $n$ | $K$ mod $n$ | Species |
|---|---|---|
| 4 | 0 | A₁ + E + F₁ |
| 4 | 2 | A₂ + E + F₂ |
| 4 | 1 or 3 | F₁ + F₂ |
| 3 | 0 | A₁ + A₂ + F₁ + F₂ |
| 3 | 1 or 2 | E + F₁ + F₂ |

The dimensions add to six for $n=4$ and to eight for $n=3$. No species occurs twice in a cluster, so by Schur's lemma each species subspace is an eigenspace of the cluster Hamiltonian.

## 4. Superfine patterns

The six fourfold directions are the vertices of an octahedron, each with four nearest neighbours. The eight threefold directions are the vertices of a cube, each with three. In both cases a half-turn $q$ of class $C_2'$ exchanges the direction of $|0\rangle$ with one neighbour. The $n$ neighbouring states are then $r^mq|0\rangle$ with $m=0,\dots,n-1$. Define

$$W_0=\langle0|H|0\rangle,\qquad S=\langle0|qH|0\rangle.$$

This definition fixes the sign convention for the tunnelling amplitude $S$. For integer $J$ we have $q^2=1$, so the unitary operator $q$ is Hermitian. It commutes with $H$, and hence $S$ is real.

> **Predict.** Is the amplitude to every neighbour equal to $S$?

The amplitudes agree up to a phase set by $K$. Since $r$ commutes with $H$, equation (4) gives

$$\langle0|q\,r^{-m}H|0\rangle=e^{2\pi iKm/n}S.$$

Summing over the neighbours under P5 and using (5),

$$H|0\rangle=W_0|0\rangle+nS\,P_K\,q|0\rangle.\tag{8}$$

Project (8) onto a species $\Gamma$ of the cluster. This projection commutes with $H$ and with all rotations. The projection of $|0\rangle$ is nonzero, because its rotated copies must span the species subspace; call it $|\Gamma\rangle$ after normalisation. Since $N_\Gamma=1$, the operator $P_K$ acts within that subspace as $|\Gamma\rangle\langle\Gamma|$. Therefore

$$W_\Gamma-W_0=nS\,\langle\Gamma|q|\Gamma\rangle=nS\,\mathrm{tr}_\Gamma(P_Kq)=S\sum_{m=0}^{n-1}e^{2\pi iKm/n}\chi(r^mq).\tag{9}$$

It remains to find the classes of the products $r^mq$. A rotation through $\theta$ has the matrix trace $1+2\cos\theta$, so trace 0 means $C_3$ and trace 1 means $C_4$.

For $n=4$, let $r$ send $(x,y,z)$ to $(-y,x,z)$ and let $q$ send it to $(z,-y,x)$. The products with $m=1,2,3$ give $(y,z,x)$, $(-z,y,x)$ and $(-y,-z,x)$, of classes $C_3$, $C_4$ and $C_3$. Thus

$$\frac{W_\Gamma-W_0}{S}=\chi(C_2')+2\cos\frac{\pi K}{2}\,\chi(C_3)+(-1)^K\chi(C_4).\tag{10}$$

For $n=3$, let $r$ give $(z,x,y)$ and let $q$ give $(y,x,-z)$. The products with $m=1,2$ give $(-z,y,x)$ and $(x,-z,y)$, both of class $C_4$. Thus

$$\frac{W_\Gamma-W_0}{S}=\chi(C_2')+2\cos\frac{2\pi K}{3}\,\chi(C_4).\tag{11}$$

> **Predict.** In the cluster A₁ + E + F₁, which level lies in the middle, and are the two intervals equal?

Equation (10) gives $1+2+1=4$ for A₁, $-1+0+1=0$ for F₁ and $0-2+0=-2$ for E. The F₁ level lies in the middle, twice as far from A₁ as from E. The full set of patterns is:

| $n$ | $K$ mod $n$ | Shifts $W_\Gamma-W_0$ |
|---|---|---|
| 4 | 0 | A₁: $4S$; F₁: $0$; E: $-2S$ |
| 4 | 2 | E: $2S$; F₂: $0$; A₂: $-4S$ |
| 4 | 1 or 3 | F₂: $2S$; F₁: $-2S$ |
| 3 | 0 | A₁: $3S$; F₁: $S$; F₂: $-S$; A₂: $-3S$ |
| 3 | 1 or 2 | F₂: $2S$; E: $0$; F₁: $-2S$ |

Two traces check every row. The tunnelling matrix has zero diagonal, so the shifts weighted by degeneracy sum to zero, and $W_0$ is the centre of gravity. The matrix has $24/n$ rows with $n$ entries of modulus $|S|$ each, so the weighted squares sum to $24S^2$. In the first row, $16+3\cdot0+2\cdot4=24$.

## 5. The size of the tunnelling amplitude

Now choose the polar axis perpendicular to two neighbouring directions. Both wells and the saddle between them then lie on the equator $p=0$, and (2) takes the form

$$\varepsilon=a(\phi)+b(\phi)\,p^2+c(\phi)\,p^4.\tag{12}$$

For $n=4$, take the polar axis along $z$ and measure $\phi$ from $x$. Then $\varepsilon=(1-p^2)^2(\cos^4\phi+\sin^4\phi)+p^4$, so

$$a=1-\tfrac12\sin^22\phi,\qquad b=-2a,\qquad c=1+a.$$

The wells are at $\phi=0$ and $\pi/2$.

For $n=3$, take the polar axis along $(1,-1,0)$ and measure $\phi$ from $(1,1,0)$ toward $z$. Then $u_{x,y}=(\sqrt{1-p^2}\cos\phi\pm p)/\sqrt2$ and $u_z=\sqrt{1-p^2}\sin\phi$. With $\gamma=\cos^2\phi$, the sum of fourth powers gives

$$a=\tfrac13+\tfrac32\left(\gamma-\tfrac23\right)^2,\qquad b=(3\gamma-1)(2-\gamma),\qquad c=\tfrac12(3\gamma-1)(\gamma-3).$$

The wells are at $\phi=\pm\arccos\sqrt{2/3}$.

> **Predict.** No real orbit joins two loops. What happens to $p$ between them?

It becomes imaginary. Equation (12) is quadratic in $p^2$, and the root that vanishes at the turning points $a(\phi)=\varepsilon$ is

$$p^2=\frac{2(\varepsilon-a)}{b+\operatorname{sgn}(b)\sqrt{b^2+4c(\varepsilon-a)}}.\tag{13}$$

It is positive inside a well and negative in the barrier. The solid angle of a loop and the barrier action, in units of $\hbar$, are integrals between turning points:

$$\mathcal A=2\int_{\text{well}}|p|\,d\phi,\qquad \Theta=L\int_{\text{barrier}}|p|\,d\phi.\tag{14}$$

The period $T$ of the loop is the magnitude of the derivative of its action $\hbar L\mathcal A$ with respect to energy. With $dW=tL^4d\varepsilon$ and $\omega=2\pi/T$,

$$\hbar\omega=\frac{2\pi|t|L^3}{|d\mathcal A/d\varepsilon|}.\tag{15}$$

By (3), this equals $|dW/dv|$, the local spacing of successive clusters.

Inside a well, the WKB function is $2(T|\dot\phi|)^{-1/2}$ times a cosine, where $\dot\phi$ is the classical angular velocity. It is normalised because the squared cosine averages to $\tfrac12$ and one crossing of the well takes the time $T/2$. The connection formula continues it beyond the turning point $\phi_1$ as

$$\psi_1=(T|\dot\phi|)^{-1/2}\exp\left(-L\int_{\phi_1}^{\phi}|p|\,d\phi'\right),$$

where $|\dot\phi|$ is now the modulus of an imaginary velocity. The neighbouring state has a mirror-image tail $\psi_2$, which decays from the other end of the barrier.

For two states of equal energy with weakly overlapping tails, Bardeen's transfer formula gives the coupling as $\hbar$ times the transition current at a point in the barrier. For these WKB tails the current has the magnitude $|\dot\phi|\psi_1\psi_2$.

> **Predict.** Does the result depend on the point chosen?

It does not. The velocity factors cancel, and the two exponents add up to the whole barrier integral:

$$|S|\simeq\frac{\hbar}{T}\,e^{-\Theta}=\frac{\hbar\omega}{2\pi}\,e^{-\Theta}.\tag{16}$$

The superfine splitting is thus smaller than the spacing of clusters by a factor of order $e^{-\Theta}$.

To find the dependence on $J$, let $L$ grow at fixed $v$. By (3) the loop shrinks onto its axis, and $\Theta/L$ tends to a constant $\kappa_n$. For $n=4$, setting $\varepsilon=1$ makes the square root in (13) equal to 2, so $p^2=-(1-a)/(1+a)$. With $\xi=\cos2\phi$,

$$\kappa_4=\int_0^{\pi/2}\frac{\sin2\phi\;d\phi}{\sqrt{3+\cos^22\phi}}=\frac12\int_{-1}^{1}\frac{d\xi}{\sqrt{3+\xi^2}}=\tfrac12\ln3.$$

This is 0.549. For $n=3$, numerical integration of (13) at $\varepsilon=\tfrac13$ gives $\kappa_3$ = 0.231.

Near an extremum $\varepsilon$ changes in proportion to $\mathcal A$, so the prefactor (15) grows as the power $L^3$. The exponential dominates, and $\ln|S/t|\sim-\kappa_nJ$. Since $\kappa_3<\kappa_4$, threefold clusters tighten more slowly than fourfold ones.

The species table rests on P1 to P4. The shift patterns need P5 as well, and (16) holds within the WKB conditions of P3.

## 6. Numerical illustration: J = 12 to 18

Take a model XY₄ rotor, standing for a process gas such as methane or silane, with the assumed constant $t/h$ = −1 MHz. All numbers below belong to this model. The constants $B$ and $D$ drop out of the splittings.

For comparison with (16), diagonalise (1) in the states $|J,k\rangle$ with $J_z=k$. Write $J_x$ and $J_y$ in terms of $J_\pm=J_x\pm iJ_y$. In $J_x^4+J_y^4$ the terms that change $k$ by 2 cancel. What remains is $\tfrac18(J_+^4+J_-^4)$ plus $\tfrac18$ of the sum of the six orderings of $J_+^2J_-^2$. The tensor term therefore has the elements

$$H_{kk}=\frac{t}{20}\left[35k^4-(30X-25)k^2+3X^2-6X\right],$$

$$H_{k+4,k}=H_{k,k+4}=\frac t8\prod_{m=0}^{3}\sqrt{X-(k+m)(k+m+1)}.$$

The matrix separates into four blocks labelled by $k$ mod 4, and (6) tells which blocks contain each species. An A₁ level appears in block 0, A₂ in block 2, E in blocks 0 and 2, F₁ in blocks 0, 1 and 3, and F₂ in blocks 1, 2 and 3. This identifies each eigenvalue.

> **Predict.** With $t<0$, which species form the lowest cluster at $J=12$, 13 and 14?

By (2), the lowest energies belong to the largest $\varepsilon$, so the lowest cluster is fourfold with $v=0$ and $K=J$. The species are A₁ + E + F₁, then F₁ + F₂, then A₂ + E + F₂.

The shift table gives $S$, with its sign, from the eigenvalues. It is $(W_{\mathrm A_1}-W_{\mathrm E})/6$ for $K\equiv0$, $(W_{\mathrm F_2}-W_{\mathrm F_1})/4$ for odd $K$, and $(W_{\mathrm E}-W_{\mathrm A_2})/6$ for $K\equiv2$. For the WKB value, solve (3) for $\varepsilon$ and evaluate (14) to (16).

| $J$ | Species, lowest first | $\varepsilon$ | $\Theta$ | $\hbar\omega/h$ (GHz) | $S/h$, matrix (MHz) | $\lvert S\rvert/h$, WKB (MHz) |
|---|---|---|---|---|---|---|
| 12 | A₁, F₁, E | 0.854 | 4.57 | 6.47 | −10.3 | 10.7 |
| 13 | F₁, F₂ | 0.864 | 5.08 | 8.27 | 8.10 | 8.20 |
| 14 | E, F₂, A₂ | 0.872 | 5.59 | 10.4 | −6.14 | 6.17 |
| 15 | F₁, F₂ | 0.880 | 6.10 | 12.8 | 4.53 | 4.55 |
| 16 | A₁, F₁, E | 0.887 | 6.62 | 15.6 | −3.31 | 3.31 |
| 17 | F₁, F₂ | 0.893 | 7.14 | 18.8 | 2.38 | 2.37 |
| 18 | E, F₂, A₂ | 0.898 | 7.66 | 22.3 | −1.69 | 1.68 |

The species repeat with period four, and the two values of $|S|$ agree within 10% in every row. The action grows on average by 0.515 per unit of $J$, against the limiting slope $\kappa_4$ = 0.549.

The interval ratio $(W_{\mathrm A}-W_{\mathrm F})/(W_{\mathrm F}-W_{\mathrm E})$ is predicted to be 2. The eigenvalues give 1.94, 2.02, 1.99 and 2.00 for $J=12$, 14, 16 and 18.

> **Predict.** What does the highest cluster at $J=18$ contain, and is its $|S|$ larger or smaller than that of the lowest?

It is threefold with $K=18\equiv0$ mod 3, so it contains A₁ + A₂ + F₁ + F₂. Its action is $\Theta$ = 2.24, smaller than the fourfold value, and (16) gives the larger amplitude $|S|/h$ = 240 MHz. The eigenvalues give $S/h=(W_{\mathrm A_1}-W_{\mathrm A_2})/6h$ = 232 MHz, with these shifts from the centre of gravity:

| Species | $(W_\Gamma-W_0)/S$ from (11) | From the matrix |
|---|---|---|
| A₁ | 3 | 2.74 |
| F₁ | 1 | 1.06 |
| F₂ | −1 | −0.888 |
| A₂ | −3 | −3.26 |

The parameter $e^{-\Theta}$, which P3 requires to be small, is 0.11 here and 4.7 × 10⁻⁴ for the fourfold cluster of the same $J$. The threefold intervals depart further from their predicted ratios than the fourfold ones, and both clusters have the derived species content and level sequence.